# Kernel polynomial density of states for an oxide sheet with vacancies

A trap calculation for an oxide memory must decide how much of the density found in the gap to treat as electron states. A Chebyshev calculation puts some density there even when no level exists, and its random trace adds noise. The decision therefore rests on known resolution, known tails and a level count that can be checked.

## Model and level counts

Take one spin and one sheet of a perovskite. Each Ti carries a $d_{xy}$ orbital at energy $\Delta$. Each in-plane oxygen carries the $p$ orbital that couples to it, at energy 0. A bond between Ti sites $i,j$ has hopping $+t$ to one and $-t$ to the other, because the lobes of $d_{xy}$ change sign across the atom. A vacancy deletes its $p$ orbital and lowers its two Ti neighbours by $v$, once per Ti, with $0<v<\Delta$. Boundaries are periodic. With $N_d$ Ti and $N_p$ oxygen orbitals, $D=N_d+N_p$ and

$$H=\begin{pmatrix}\Delta-V&T\\T^{\mathsf T}&0\end{pmatrix},$$

where $V$ is diagonal. Each column of $T$ holds one $+t$ and one $-t$, so $TT^{\mathsf T}=t^2\mathcal L$ with $u^{\mathsf T}\mathcal Lu=\sum_{\rm bonds}(u_i-u_j)^2$. This is the graph Laplacian of the remaining bonds.

For amplitudes $u$ on Ti and $w$ on oxygen, the second row gives $w=T^{\mathsf T}u/E$ when $E\ne0$. The first row becomes

$$S(E)u=0,\qquad S(E)=\frac{t^2\mathcal L}{E}+\Delta-V-E .$$

If $V=0$, then $E(E-\Delta)=t^2\ell$ for each eigenvalue $\ell\geq0$ of $\mathcal L$, so $E=\Delta/2\pm\sqrt{\Delta^2/4+t^2\ell}$. No level lies between 0 and $\Delta$, however many oxygens are missing. In this model gap states need the potential $v$.

At $E=0$ the equations are $T^{\mathsf T}u=0$ and $(\Delta-V)u+Tw=0$. Multiplying the second by $u^{\mathsf T}$ leaves $u^{\mathsf T}(\Delta-V)u=0$, hence $u=0$ and $Tw=0$. Null vectors of $\mathcal L$ are constant on each of the $C$ connected clusters of Ti, so $T$ has rank $N_d-C$ and there are $N_p-N_d+C$ zero levels.

For $E>0$, eliminating the oxygen block $-E$ from $H-E$ is a congruence, which preserves the numbers of positive and negative eigenvalues. Thus $H$ has $N_p+n_-(S(E))$ levels below $E$, where $n_-$ counts negative eigenvalues. For $0<E<\Delta-v$, $S(E)$ is positive, so $N_p$ levels lie at or below zero and the other $N_d$ at or above $\Delta-v$. Therefore

$$\#\{\text{levels in }(0,E)\}=n_-(S(E)).$$

At $E=\Delta$, $S$ is a non-negative matrix minus $V$. The number of levels in $(0,\Delta)$ cannot exceed the rank of $V$, the number of lowered Ti sites.

## Moments and random traces

The spectrum must fit inside $(b-a,b+a)$. Since $(u_i-u_j)^2\leq2u_i^2+2u_j^2$ and a Ti has at most four bonds, $\ell\leq8$. Setting $V=0$ raises $H$, and setting $V=v$ on every Ti lowers it, so

$$E_{\max}\leq\tfrac{\Delta}{2}+\sqrt{\tfrac{\Delta^2}{4}+8t^2},\qquad
E_{\min}\geq\tfrac{\Delta-v}{2}-\sqrt{\tfrac{(\Delta-v)^2}{4}+8t^2}.$$

Let $b$ be the midpoint of these bounds and $a$ half their separation times 1.01. Put $X=(H-b)/a$ and $E=b+a\cos\theta$. The density $\rho(E)=D^{-1}\sum_k\delta(E-E_k)$ becomes $p(\theta)=a\sin\theta\,\rho(E)$ on $(0,\pi)$. Its cosine coefficients are $\mu_n=\int_0^\pi p\cos n\theta\,d\theta=D^{-1}\operatorname{tr}T_n(X)$. Keeping $N$ of them with damping factors $g_n$ gives

$$\rho_N(E)=\frac{\mu_0+2\sum_{n=1}^{N-1}g_n\mu_n\cos n\theta}{\pi a\sin\theta}.$$

For a vector $r$ of independent random signs,

$$r^{\mathsf T}Ar=\operatorname{tr}A+2\sum_{i<j}A_{ij}r_ir_j$$

for symmetric $A$. The products $r_ir_j$ have zero mean and are uncorrelated for different pairs, so the variance is $4\sum_{i<j}A_{ij}^2\leq2\operatorname{tr}A^2$. For $A=T_n(X)$, whose eigenvalues lie in $[-1,1]$, this is at most $2D$. Dividing by $D$ and averaging $R$ vectors gives

$$\text{standard error of }\mu_n\leq\sqrt{2/(DR)} .$$

With $\alpha_n=T_n(X)r$, the identity $2T_mT_n=T_{m+n}+T_{|m-n|}$ yields two moments per matrix product:

```
input: sparse H, a, b, even N, R
X = (H - b)/a
for each random sign vector r:
    p = r;  c = X r
    m[0] = p.p/D;  m[1] = c.p/D
    for n = 1 ... N/2 - 1:
        m[2n] = 2 c.c/D - m[0]
        q = 2 X c - p
        m[2n+1] = 2 q.c/D - m[1]
        p = c;  c = q
average m over r; keep the single-vector values for errors
multiply by g[n]; evaluate rho_N and F_N
```

## The Jackson factors

Truncation replaces each level by a kernel in the angle $\varphi$. To keep the kernel non-negative, build it as a square:

$$K(\varphi)=\frac1{2\pi}\Big|\sum_{k=1}^{N}c_ke^{ik\varphi}\Big|^2,\qquad g_n=\sum_{k=1}^{N-n}c_kc_{k+n},\qquad g_0=1.$$

Its spread is $\langle1-\cos\varphi\rangle=1-g_1$, so $g_1$ should be as large as possible. It is the quadratic form of a path matrix with entries $\tfrac12$ beside the diagonal. With $\alpha=\pi/(N+1)$, the vector $\sin k\alpha$ satisfies

$$\tfrac12[\sin(k-1)\alpha+\sin(k+1)\alpha]=\cos\alpha\,\sin k\alpha$$

and vanishes at $k=0$ and $N+1$. It is positive in between, so it belongs to the largest eigenvalue, $g_1=\cos\alpha$. Normalization gives $c_k=\sqrt{2/(N+1)}\sin k\alpha$, and then

$$g_n=\frac1{N+1}\sum_{k=1}^{N-n}[\cos n\alpha-\cos(2k+n)\alpha].$$

Multiplying the second sum by $2\sin\alpha$ makes it telescope to $\sin(2N-n+1)\alpha-\sin(n+1)\alpha$. As $2(N+1)\alpha=2\pi$, this equals $-2\sin(n+1)\alpha$. The sum of cosines is thus $-\cos n\alpha-\sin n\alpha\cot\alpha$, and

$$g_n=\frac{(N-n+1)\cos n\alpha+\sin n\alpha\cot\alpha}{N+1}.$$

**Width.** A level at $\theta_0$ is displaced by $a[\cos(\theta_0+\varphi)-\cos\theta_0]$. The kernel is even, so the cross term drops from the mean square:

$$\sigma^2=a^2\big[\sin^2\theta_0\langle\sin^2\varphi\rangle+\cos^2\theta_0\langle(1-\cos\varphi)^2\rangle\big].$$

The two averages add up to $2(1-g_1)\leq\alpha^2$, so $\sigma\leq\pi a/(N+1)$ at every energy. The tail found below makes the second average of order $N^{-3}$, so away from the band ends $\sigma\simeq\pi a\sin\theta_0/(N+1)$.

**Tails.** Write $\sin k\alpha$ as two exponentials and sum the geometric series, using $e^{\pm i(N+1)\alpha}=-1$:

$$\sum_{k=1}^{N}\sin k\alpha\,e^{ik\varphi}=\frac{(1+e^{i(N+1)\varphi})\sin\alpha}{2(\cos\varphi-\cos\alpha)},$$

$$K(\varphi)=\frac{\sin^2\alpha}{\pi(N+1)}\,\frac{\cos^2[(N+1)\varphi/2]}{(\cos\varphi-\cos\alpha)^2}.$$

For $\alpha\ll\varphi\ll1$, replacing $\cos^2$ by its average $\tfrac12$ gives $K\simeq2\pi/[(N+1)^3\varphi^4]$. Doubling $N$ reduces leakage into an empty gap about eightfold when it is averaged over many oscillations of the kernel, whereas a true smooth density does not change. At a single energy the oscillating factor can give almost any ratio.

## Counting states

Integrating $p$ from $\theta$ to $\pi$, with $\mu_0=1$, gives the fraction of levels below $E$:

$$F_N(E)=1-\frac\theta\pi-\frac2\pi\sum_{n=1}^{N-1}g_n\mu_n\frac{\sin n\theta}{n}.$$

To count gap levels, use $D[F_N(E)-F_N(E_m)]$ with $E_m=(\Delta-v)/2$, which lies in the empty region. The difference is the trace of a smoothed window $W$ with eigenvalues between 0 and 1. Its variance is at most $2\operatorname{tr}W^2/R\leq2\operatorname{tr}W/R$, set by the number of gap levels and not by $D$ as long as $E$ stays a few widths below the conduction edge. At the edge the window also collects the smeared band: a clean 160 × 160 lattice, which has no gap level, gives 18 levels at $E=3.2$ eV and 0.9 at 3.18 eV for the parameters below and $N=1024$, in proportion to $D$.

A check on the large lattice itself comes from factorizing the sparse matrix $S(E)$ symmetrically, without row exchanges, and counting negative pivots. By the congruence above this gives the number of levels in $(0,E)$. A pivot near zero makes the factorization unreliable; a slightly shifted $E$ then serves.

## Worked example

Rough values in the regime of reduced SrTiO$_3$ are $\Delta=3.2$ eV, $t=1.3$ eV, $v=2$ eV and a cell edge of 0.39 nm. The bounds are $1.6+\sqrt{2.56+13.52}=5.61$ eV and $0.6-\sqrt{0.36+13.52}=-3.13$ eV, so $a=4.41$ eV. With $N=1024$, $\pi a/(N+1)=13.5$ meV.

First take 20 × 20 cells with 16 vacancies, $D=1184$ and $R=64$. Compared with full diagonalization, the moments have an rms error of $3.1\times10^{-3}$, below the bound $5.1\times10^{-3}$. The distance $\int|F_N-F|\,dE$ to the exact staircase $F$ is 4.9 meV with exact moments and 11.3 meV with the random trace. The first cannot exceed 13.5 meV, because it is at most the mean displacement of a level.

The large lattice has 160 × 160 cells and 1024 vacancies, 2% of the sheet oxygens. Then $N_p=50\,176$, $D=75\,776$ and $R=8$. The density below is per eV per cell for one spin. The error is the standard error over random vectors for this one sample, and the clean column uses Bloch energies with the same kernel.

| $E$ (eV) | vacancies | error | clean |
|---:|---:|---:|---:|
| −1.0 | 0.367 | 0.005 | 0.376 |
| 0.0 | 30.08 | 0.07 | 31.31 |
| 2.7 | 0.202 | 0.004 | 0.000 |
| 3.1 | 0.073 | 0.003 | 0.000 |
| 3.3 | 0.123 | 0.003 | 0.164 |
| 4.65 | 0.94 | 0.02 | 1.26 |

The peak at zero shows how to read a flat band. Its height is set by the kernel, $K(0)\simeq4(N+1)/\pi^3=132$, divided by $a\sin\theta=4.23$ eV: 31.2 per eV for the one flat state per clean cell. With vacancies the flat weight is $(N_p-N_d+C)/N_d\simeq0.96$ for small $C$, and $0.96\times31.31=30.06$ agrees with the table. The weight belongs to the spectrum of $H$; the height belongs to the kernel. Other rows also depend on $N$. The last row is taken at the van Hove energy 4.653 eV, where the clean density is 1.14, 1.26 and 1.39 for $N=512$, 1024 and 2048. On a 100 × 100 sample with 2% vacancies the same three $N$ give 0.22, 0.17 and 0.11 at 2.7 eV and 0.05, 0.06 and 0.09 at 3.1 eV, shifts larger than the errors listed. The value at 2.7 eV also varies between vacancy arrangements: 100 × 100 samples give 0.17 to 0.18 at $N=1024$, against 0.202 in the table. The mean over 74 samples of 20 × 20 cells is $0.173\pm0.008$, with an expected spread of about 0.01 at 160 × 160, so the table entry lies on the high side and is not a typical value.

Averaged over 0.6–1.1 eV, where no level exists, the density per orbital is $3.2\times10^{-6}$ per eV for $N=512$ and $4.3\times10^{-7}$ for $N=1024$. The ratio is 7.5, against $(1025/513)^3=7.98$ from the averaged tail.

The level counts are:

| $E$ (eV) | Chebyshev | pivots |
|---:|---:|---:|
| 2.8 | 1768 ± 20 | 1761 |
| 3.0 | 1832 ± 20 | 1827 |
| 3.2 | 1977 ± 16 | 1969 |

The subtraction at $E_m$ matters. There $F_N=0.66296$, while $N_p/D=0.66216$; the difference times $D$ is about 61 levels, which would have entered the trap count directly. This is random-trace noise, with a standard error of about 50 levels for $R=8$; the kernel leakage at $E_m$ is well below one level.

There are $1969/1024=1.92$ levels below the clean conduction edge per vacancy and spin. Four other random samples, counted by pivots, give a mean of 1.93 with standard deviation 0.01.

## Why there are two levels per vacancy

For an isolated vacancy, restrict $S(E)$ to its two Ti sites. Their common bond is gone and each keeps three others, so the block is diagonal with entries $3t^2/E+\Delta-v-E$. These are negative for

$$E>0.6+\sqrt{0.36+5.07}=2.93\ \text{eV}.$$

Hence at least two levels lie below 3.2 eV, and the rank of $V$ allows no more than two. At 2% some vacancies share a Ti: 1983 sites are lowered, which caps the count at 1.94 per vacancy. The count depends on $v$. The argument above needs $v>3t^2/\Delta=1.58$ eV; on 16 × 16 cells the second level appears between $v=1.0$ and 1.1 eV, and 2% samples of 30 × 30 and 100 × 100 cells hold about 1.0 level per vacancy at $v=1$ eV and 0.3 at $v=0.5$ eV.

The lower level is even in the amplitudes $u_i$. The off-diagonal elements of $S$ are $-t^2/E$ or zero, so on a connected lattice its lowest vector has one sign and is unchanged when the mirror through the vacancy exchanges the sites. The $d_{xy}$ orbital itself changes sign under this mirror, so in real space the state is odd; even and odd refer here to the amplitudes. The two Ti amplitudes are equal, and an oxygen between them would have amplitude $t(u_i-u_j)/E=0$. Restoring that oxygen while keeping the wells leaves the level unchanged. Shift-invert diagonalization of 40 × 40 cells gives 2.574 eV in both cases, 0.63 eV below the edge.

## Cost, stability and failure modes

The cost is $RN/2$ sparse matrix–vector products, here 4096. The scaled matrix has about $2.8\times10^5$ nonzeros, hence some $10^9$ multiplications. Storage is the matrix and three blocks of $D\times R$ numbers.

- **Spectrum outside the interval.** At $x=1+\epsilon$, $T_n$ grows roughly as $e^{n\sqrt{2\epsilon}}/2$. An overshoot of 1% at $n=1023$ gives a factor near $10^{62}$. Bounds are safer than an unconverged estimate of the extreme levels.
- **Rounding.** Inside the interval, an error made at step $j$ reaches step $n$ multiplied by $U_{n-j}(x)$, of size at most $n-j+1$. The accumulated error grows at worst as $n^2$, about $10^{-10}$ here in double precision, far below the random error.
- **Too many moments.** The mean level spacing is about 0.1 meV on the large lattice but 7 meV on the small one. At 13.5 meV resolution the small lattice can show its own discreteness as structure.
- **Too few disorder samples.** More random vectors reduce trace noise but not the variation between vacancy arrangements.

## Relation to a real oxide

The sheet holds $2.6\times10^{13}$ vacancies and $1.0\times10^{14}$ one-electron gap states per cm$^2$, counting both spins but only the $d_{xy}$ orbital. In three dimensions a vacancy is in-plane for two of the three $t_{2g}$ families and apical for the third. With the same $t$ and $v$ it then binds six levels per spin, at 2.574, 2.673 and 2.834 eV, each twice. A 2% sample of 10 × 10 × 10 cells holds about five levels per vacancy and spin, or $4\times10^{14}$ states per cm$^2$ per layer of cells. Two per cent is a heavy concentration, about $10^{21}$ vacancies per cm$^3$. A Mott estimate for hydrogenic donors with a dielectric constant of 300 puts the onset of metallic conduction at $10^{15}$ to a few $10^{16}$ cm$^{-3}$, and reduced SrTiO$_3$ conducts far below 2%. The model does not reproduce this: with two electrons per vacancy, the highest filled level of a 20 × 20 sample lies at 2.65 eV and spreads over about 12 orbitals. It is a test case for counting levels, not a description of a conducting filament. The number of gap states is also not a storable charge. With a rough on-site repulsion $U=4$ eV, the first-order repulsion $U\sum_iu_i^4$ of two electrons in the isolated trap is 0.63 eV, comparable with the trap depth, but first order overstates it. The odd level of the isolated vacancy lies at 2.673 eV, and an on-site $U$ does not act between parallel spins, so with the valence states frozen the triplet binds a second electron by 0.53 eV for any $U$. The valence states hold 0.2 to 0.35 $d$ electrons per spin on each Ti, and $U$ does couple them to the trapped electrons. If they relax in unrestricted mean field on 10 × 10 cells, with $U$ counted from the occupations of the empty trap, $U=4$ eV deepens the first level to 0.76 eV and raises the triplet binding to 0.86 eV in the mirror-symmetric solution. A lower solution breaks the mirror and puts about 0.6 electron on one Ti; it binds the first electron by 0.815 eV, and measured from it the triplet binding is 0.81 eV. The singlet, with the valence states frozen, avoids double occupancy by placing the electrons on different Ti and binds it by 0.54 eV at $U=4$ eV. This is to be compared with the frozen triplet; with relaxation the opposite-spin mean-field state binds by 0.81 eV, as the triplet does. The repulsion between the two Ti sites is left out. It is of order $e^2/(4\pi\varepsilon_0\cdot5\cdot0.39\ \text{nm})=0.74$ eV before weighting by the amplitudes, so the binding in a real oxide remains open.

The short-range well is another assumption that real devices break. A charge $+2e$ screened by a dielectric constant of 5, roughly the electronic part, gives 2.95 eV at the nearest Ti. The static constant of SrTiO$_3$, near 300 at room temperature, would give 0.05 eV. This crude estimate only brackets $v=2$ eV. Extending the well to the next four Ti, scaled as inverse distance, deepens the trap from 0.63 to 0.76 eV. Carrying the tail out to four cells gives 0.84 eV, or 1.01 eV if the oxygen levels are lowered as well, and five gap levels in place of two on 20 × 20 cells. A tail of eight cells on the Ti leaves the depth at 0.84 eV but raises the count to nine. The cap of two levels per vacancy holds only for the short-range well. Apical vacancies, left out here, each lower one Ti in this sheet and bind a level 0.37 eV deep. At 2% they would lower about 4% of the Ti sites, roughly 1000 more, and the rank of $V$ then limits the rise in the number of gap levels to about half; samples of 40 × 40 cells give about 40%.

An O–O hopping of 0.2 eV lifts the clean valence top by 0.8 eV at fixed $\Delta$, so the flat band and the 3.2 eV gap belong to the simplified model. The rms width of at most 13.5 meV is below the thermal energy at 300 K, 26 meV, but the full width at half maximum near the trap is about 30 meV, and two levels 26 meV apart merge into one peak. The larger uncertainty, of order 1 eV, lies in the Hamiltonian: for $v$ between 0.05 and 2.95 eV the depth runs from nearly zero to 1.13 eV, and lowering $t$ to 0.84 eV at $v=2$ eV gives 1.14 eV. The $e_g$ orbitals, the repulsion between different $d$ orbitals of one Ti (which acts also between parallel spins), lattice relaxation and self-consistent charge are also absent, so the depths are not predictions of measured trap energies.
